# The Dirac 1s Level for Point and Extended Nuclei: test program

```python
# Result under test: the 1s Dirac level of a point nucleus, E = m c^2 sqrt(1 - zeta^2)
# with zeta = Z*alpha, ends at zeta = 1.  For a uniformly charged sphere of radius R
# the level continues and reaches E = -m c^2 at a critical charge, where
#   x K'(x) / (2 K(x)) = 1 + zeta F(R)/G(R),   K = K_{i nu}, nu = 2 sqrt(zeta^2 - 1),
#   x = sqrt(8 zeta R).  Screening by the other electrons raises this charge.
# Symbols: G, F large and small radial functions; kappa the Dirac quantum number.
# Internal units: energy m c^2 (rest energy included), length hbar/(m c).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

ALPHA = const.fine_structure
REST_KEV = const.m_e * const.c**2 / const.e / 1e3
COMPTON_FM = const.hbar / (const.m_e * const.c) * 1e15
RADIUS_CONSTANT_FM = 1.2
MASS_PER_CHARGE = 2.5


def nuclear_radius(Z, scale=1.0):
    return scale * RADIUS_CONSTANT_FM * (MASS_PER_CHARGE * Z)**(1 / 3) / COMPTON_FM


def sphere_potential(r, Z, R):
    zeta = Z * ALPHA
    return np.where(r < R, -zeta / (2 * R) * (3 - (r / R)**2), -zeta / r)


# ---------- matrix road: staggered logarithmic grid, G on even and F on odd nodes
def make_grid(r_min, r_max, h):
    nodes = 2 * int(np.ceil(np.log(r_max / r_min) / h))
    return r_min * np.exp(0.5 * h * np.arange(nodes))


def levels(r, h, kappa, V, count, vectors=False):
    """Lowest electron levels; the negative continuum fills the indices below."""
    even = np.arange(len(r)) % 2 == 0
    diagonal = V + np.where(even, 1.0, -1.0)
    coupling = np.where(even[:-1], -np.exp(-kappa * h / 2), np.exp(kappa * h / 2))
    coupling = coupling / (h * np.sqrt(r[:-1] * r[1:]))
    first = 0 if kappa < 0 else 1      # begin with the component dominant at r = 0
    lowest = len(r) // 2
    return eigh_tridiagonal(diagonal[first:], coupling[first:],
                            eigvals_only=not vectors, select='i',
                            select_range=(lowest, lowest + count - 1))


def bare_energy(Z, R, kappa=-1, h=0.01):
    r = make_grid(R / 100, 60.0, h)
    return levels(r, h, kappa, sphere_potential(r, Z, R), 1)[0]


def mean_radius(Z, r_max, h=0.01):
    R = nuclear_radius(Z)
    r = make_grid(R / 100, r_max, h)
    _, y = levels(r, h, -1, sphere_potential(r, Z, R), 1, vectors=True)
    return np.sum(y[:, 0]**2 * r)


# ---------- matching road: power series inside, Bessel function outside, E = -1
def interior_ratio(zeta, R, terms=50):
    """F/G at the surface from the regular power series in r/R."""
    a0, a2 = 1.5 * zeta, 0.5 * zeta
    g, f = np.zeros(terms), np.zeros(terms)
    g[1] = 1.0
    for k in range(2, terms):
        g3, f3 = (g[k - 3], f[k - 3]) if k >= 3 else (0.0, 0.0)
        g[k] = (a0 * f[k - 1] - a2 * f3) / (k - 1)
        f[k] = (-(a0 - 2 * R) * g[k - 1] + a2 * g3) / (k + 1)
    return f.sum() / g.sum()


def mismatch(Z, R):
    zeta = Z * ALPHA
    nu, x = 2 * np.sqrt(zeta**2 - 1), np.sqrt(8 * zeta * R)
    t, dt = np.linspace(0, np.arccosh(60 / x), 4000, retstep=True)
    weight = np.exp(-x * np.cosh(t)) * np.cos(nu * t) * dt
    weight[0] *= 0.5
    bessel, x_derivative = weight.sum(), -np.sum(x * np.cosh(t) * weight)
    return 0.5 * x_derivative - (1 + zeta * interior_ratio(zeta, R)) * bessel


def critical_charge(radius_of_charge):
    def charge(nu):
        return np.sqrt(1 + nu**2 / 4) / ALPHA

    def condition(nu):
        return mismatch(charge(nu), radius_of_charge(charge(nu)))
    nu = 0.01
    assert condition(nu) < 0
    while condition(nu + 0.01) < 0:
        nu += 0.01
        assert nu < 4
    return charge(brentq(condition, nu, nu + 0.01, xtol=1e-12))


# ---------- point nucleus: the solution, its potential energy, and its failure
r_s, t_s = sp.symbols('r t', positive=True)
gamma_s = (1 - t_s**2) / (1 + t_s**2)          # gamma^2 + zeta^2 = 1 identically
zeta_s = 2 * t_s / (1 + t_s**2)
G_s = r_s**gamma_s * sp.exp(-zeta_s * r_s)
ratio_s = -(1 - gamma_s) / zeta_s
log_slope = sp.simplify(sp.diff(G_s, r_s) / G_s)
residual_G = log_slope - 1 / r_s - (gamma_s + 1 + zeta_s / r_s) * ratio_s
residual_F = ratio_s * log_slope + ratio_s / r_s + (gamma_s - 1 + zeta_s / r_s)
assert sp.simplify(residual_G) == 0 and sp.simplify(residual_F) == 0


def mean_inverse_radius(zeta):
    g = np.sqrt(1 - zeta**2)
    top = quad(lambda t: np.exp(2 * g * t - 2 * zeta * np.exp(t)), -200, 5, limit=400)
    low = quad(lambda t: np.exp((2 * g + 1) * t - 2 * zeta * np.exp(t)),
               -60, 5, limit=400)
    return top[0] / low[0]


inverse_radii = {}
for zeta in (0.7, 0.9, 0.99):
    d = 1e-5
    slope = (np.sqrt(1 - (zeta + d)**2) - np.sqrt(1 - (zeta - d)**2)) / (2 * d)
    inverse_radii[zeta] = mean_inverse_radius(zeta)
    assert abs(inverse_radii[zeta] / -slope - 1) < 1e-5
    assert abs(inverse_radii[zeta] * np.sqrt(1 - zeta**2) / zeta - 1) < 1e-6

zeta150 = 150 * ALPHA
exponents = np.linalg.eigvals(np.array([[1, zeta150], [-zeta150, -1]]))
assert np.max(np.abs(exponents.real)) < 1e-10
assert abs(np.max(exponents.imag) - np.sqrt(zeta150**2 - 1)) < 1e-10

# Below zeta = 1 the limit R -> 0 exists and is the point-nucleus formula.
gamma100 = np.sqrt(1 - (100 * ALPHA)**2)
assert abs(bare_energy(100, 1e-5) - gamma100) < 1e-4          # grid error of order h^2
assert abs(bare_energy(100, 1e-5, kappa=1) - np.sqrt((1 + gamma100) / 2)) < 1e-4

# Above zeta = 1 the level dives at a finite radius, so the limit does not exist.
dive_radius = brentq(lambda R: mismatch(150, R), 5e-4, 0.02, xtol=1e-12)
assert 0 < bare_energy(150, 1.02 * dive_radius) + 1 < 0.05
assert bare_energy(150, 0.98 * dive_radius) < -1

# ---------- extended bare nucleus: critical charge by both roads
Z_bare = critical_charge(nuclear_radius)
Z_matrix = brentq(lambda Z: bare_energy(Z, nuclear_radius(Z)) + 1, 160, 176, xtol=1e-6)
assert abs(Z_bare - Z_matrix) < 0.01                          # grid error of order h^2
Z_larger = critical_charge(lambda Z: nuclear_radius(Z, 1.05))
assert Z_larger > Z_bare > 1 / ALPHA
small_radii_fm = [10.0, 1.0, 1e-2, 1e-6, 1e-12]
small_charges = [critical_charge(lambda Z, R=R: R / COMPTON_FM) for R in small_radii_fm]
assert np.all(np.diff(small_charges) < 0) and 0 < small_charges[-1] - 1 / ALPHA < 1
size, size_large_box = mean_radius(Z_bare - 0.05, 60), mean_radius(Z_bare - 0.05, 120)
assert abs(size / size_large_box - 1) < 1e-3
bare_slope = (bare_energy(Z_bare - 0.1, nuclear_radius(Z_bare - 0.1))
              - bare_energy(Z_bare - 0.3, nuclear_radius(Z_bare - 0.3))) / 0.2

# ---------- screening: self-consistent Dirac-Slater potential of closed shells
H = 0.02
r = make_grid(2e-4, 2500.0, H)
SHELLS = {-1: 8, 1: 7, -2: 6, 2: 5, -3: 5, 3: 3, -4: 3, 4: 1, -5: 1}
INNER_SHELLS = {**SHELLS, -1: 7, 1: 6}                        # without 8s and 8p1/2


def electron_count(shells):
    return sum(2 * abs(kappa) * count for kappa, count in shells.items())


def self_consistent(Z, U, shells=SHELLS, exchange=1.0, mix=0.3):
    """Electronic potential U and 1s energy; exchange = 1 is Slater's average."""
    nuclear = sphere_potential(r, Z, nuclear_radius(Z))
    inputs, residuals = [], []
    for iteration in range(150):
        charge = np.zeros(len(r))
        for kappa, count in shells.items():
            E, y = levels(r, H, kappa, nuclear + U, count, vectors=True)
            charge[len(r) - len(y):] += 2 * abs(kappa) * np.sum(y**2, axis=1)
            if kappa == -1:
                energy_1s = E[0]
        outside = np.cumsum((charge / r)[::-1])[::-1] - charge / r
        direct = ALPHA * (np.cumsum(charge) / r + outside)
        radial = np.convolve(charge / (H * r), [0.5, 1.0, 0.5], 'same')
        density = radial / (4 * np.pi * r**2)
        slater = -1.5 * ALPHA * exchange * (3 * density / np.pi)**(1 / 3)
        residual = direct + slater - U
        if np.max(np.abs(residual)) < 3e-6:
            return U, energy_1s
        inputs, residuals = (inputs + [U])[-6:], (residuals + [residual])[-6:]
        step = mix * residual
        if iteration >= 5:
            dU, dR = np.diff(inputs, axis=0).T, np.diff(residuals, axis=0).T
            c = np.linalg.lstsq(dR, residual, rcond=1e-6)[0]
            step = step - (dU + mix * dR) @ c
        U = U + step
    raise RuntimeError('self-consistency not reached')


electrons = electron_count(SHELLS)
assert electrons == 164
inverse_length = 0.536 * 168**(1 / 3) / 0.8853 * ALPHA        # Thomas-Fermi-like start
start = ALPHA * electrons * (1 - (1 + inverse_length * r)**-2) / r
U168, E168 = self_consistent(168, start)
U170, E170 = self_consistent(170, U168)


def extrapolated_potential(Z):
    return U170 + (Z - 170) / 2 * (U170 - U168)


def screened_energy(Z):
    V = sphere_potential(r, Z, nuclear_radius(Z)) + extrapolated_potential(Z)
    return levels(r, H, -1, V, 1)[0]


_, E171 = self_consistent(171, extrapolated_potential(171))
assert abs(E171 - screened_energy(171)) < 1e-3
Z_screened = brentq(lambda Z: screened_energy(Z) + 1, 170, 177, xtol=1e-6)
screened_slope = E171 - E170
_, E170_inner = self_consistent(170, U170, shells=INNER_SHELLS)
_, E170_weak = self_consistent(170, U170, exchange=2 / 3)
outer_shift = E170 - E170_inner
exchange_shift = E170_weak - E170
assert abs(outer_shift) * REST_KEV < 0.5
assert exchange_shift > 0
assert Z_screened > Z_bare + 1
assert abs(Z_screened - 173) < 2
bare168 = bare_energy(168, nuclear_radius(168))

# ---------- output
print(f'electron rest energy: {REST_KEV:.3f} keV')
print(f'reduced Compton length: {COMPTON_FM:.3f} fm')
print(f'1/alpha, end of the point 1s solution: Z = {1 / ALPHA:.3f}')
print(f'second point solution square integrable above Z = {np.sqrt(0.75) / ALPHA:.2f}')
for zeta, value in inverse_radii.items():
    print(f'point, zeta = {zeta}: <Compton length / r> = {value:.4f}')
print(f'Z = 150: exponents +-i times {np.max(exponents.imag):.4f}')
print(f'radius law: {RADIUS_CONSTANT_FM} fm * A^(1/3), A = {MASS_PER_CHARGE} Z')
for Z in (100, 130, 137):
    point = np.sqrt(1 - (Z * ALPHA)**2) * REST_KEV
    sphere = bare_energy(Z, nuclear_radius(Z)) * REST_KEV
    print(f'Z = {Z}: E(1s) point {point:.2f} keV, sphere {sphere:.2f} keV')
for Z in (150, 160, 168):
    sphere = bare_energy(Z, nuclear_radius(Z)) * REST_KEV
    print(f'Z = {Z}: E(1s) sphere {sphere:.2f} keV')
for R_fm in (10.0, 3.0, 1.0):
    e100, e150 = (bare_energy(Z, R_fm / COMPTON_FM) * REST_KEV for Z in (100, 150))
    print(f'R = {R_fm} fm: E(1s) Z=100 {e100:.2f} keV, Z=150 {e150:.1f} keV')
print(f'Z = 150 dives at R = {dive_radius * COMPTON_FM:.4f} fm')
for R_fm, Z in zip(small_radii_fm, small_charges):
    print(f'fixed R = {R_fm:g} fm: bare critical Z = {Z:.3f}')
zeta_c, R_c = Z_bare * ALPHA, nuclear_radius(Z_bare)
print(f'bare critical Z, matching: {Z_bare:.3f}')
print(f'bare critical Z, matrix: {Z_matrix:.3f}')
print(f'at bare critical Z: R = {R_c * COMPTON_FM:.3f} fm, zeta = {zeta_c:.4f}')
print(f'at bare critical Z: nu = {2 * np.sqrt(zeta_c**2 - 1):.4f}, '
      f'x = {np.sqrt(8 * zeta_c * R_c):.4f}')
print(f'at bare critical Z: F(R)/G(R) = {interior_ratio(zeta_c, R_c):.4f}')
print(f'bare critical Z with R larger by 5 percent: {Z_larger:.3f}')
print(f'slope dE/dZ just below bare critical Z: {bare_slope * REST_KEV:.2f} keV')
print(f'mean radius of 1s at 0.05 below bare critical Z: {size * COMPTON_FM:.1f} fm')
print(f'electrons in the screening calculation: {electrons}')
for Z, E in ((168, E168), (170, E170), (171, E171)):
    print(f'Z = {Z}: screened E(1s) = {E * REST_KEV:.2f} keV')
print(f'Z = 168: screening raises E(1s) by {(E168 - bare168) * REST_KEV:.2f} keV')
print(f'Z = 171: extrapolated E(1s) = {screened_energy(171) * REST_KEV:.2f} keV')
print(f'screened slope, Z = 170 to 171: {screened_slope * REST_KEV:.2f} keV per unit Z')
print(f'Z = 170: 8s and 8p1/2 electrons raise E(1s) by {outer_shift * REST_KEV:.3f} keV')
print(f'Z = 170: exchange factor 2/3 raises E(1s) by {exchange_shift * REST_KEV:.2f} keV')
print(f'same, as estimated rise of critical Z: {-exchange_shift / screened_slope:.2f}')
print(f'screened critical Z: {Z_screened:.2f}')
print(f'first integer Z beyond it: {int(np.ceil(Z_screened))}')
print('OK')
```

It prints:

```
electron rest energy: 510.999 keV
reduced Compton length: 386.159 fm
1/alpha, end of the point 1s solution: Z = 137.036
second point solution square integrable above Z = 118.68
point, zeta = 0.7: <Compton length / r> = 0.9802
point, zeta = 0.9: <Compton length / r> = 2.0647
point, zeta = 0.99: <Compton length / r> = 7.0179
Z = 150: exponents +-i times 0.4451
radius law: 1.2 fm * A^(1/3), A = 2.5 Z
Z = 100: E(1s) point 349.39 keV, sphere 349.83 keV
Z = 130: E(1s) point 161.63 keV, sphere 180.25 keV
Z = 137: E(1s) point 11.71 keV, sphere 116.26 keV
Z = 150: E(1s) sphere -52.05 keV
Z = 160: E(1s) sphere -247.48 keV
Z = 168: E(1s) sphere -458.93 keV
R = 10.0 fm: E(1s) Z=100 350.04 keV, Z=150 -40.5 keV
R = 3.0 fm: E(1s) Z=100 349.51 keV, Z=150 -149.5 keV
R = 1.0 fm: E(1s) Z=100 349.41 keV, Z=150 -304.8 keV
Z = 150 dives at R = 0.4445 fm
fixed R = 10 fm: bare critical Z = 170.997
fixed R = 1 fm: bare critical Z = 153.136
fixed R = 0.01 fm: bare critical Z = 142.818
fixed R = 1e-06 fm: bare critical Z = 138.750
fixed R = 1e-12 fm: bare critical Z = 137.634
bare critical Z, matching: 169.706
bare critical Z, matrix: 169.707
at bare critical Z: R = 9.017 fm, zeta = 1.2384
at bare critical Z: nu = 1.4610, x = 0.4810
at bare critical Z: F(R)/G(R) = -0.5795
bare critical Z with R larger by 5 percent: 170.321
slope dE/dZ just below bare critical Z: -31.06 keV
mean radius of 1s at 0.05 below bare critical Z: 118.7 fm
electrons in the screening calculation: 164
Z = 168: screened E(1s) = -374.91 keV
Z = 170: screened E(1s) = -431.71 keV
Z = 171: screened E(1s) = -461.36 keV
Z = 168: screening raises E(1s) by 84.02 keV
Z = 171: extrapolated E(1s) = -461.34 keV
screened slope, Z = 170 to 171: -29.65 keV per unit Z
Z = 170: 8s and 8p1/2 electrons raise E(1s) by 0.096 keV
Z = 170: exchange factor 2/3 raises E(1s) by 5.85 keV
same, as estimated rise of critical Z: 0.20
screened critical Z: 172.62
first integer Z beyond it: 173
OK
```
